# How a gap error corrupts the GaAs conduction-electron g factor: test program

```python
"""
Result under test: the Roth formula for the conduction-electron g factor,
    g = g0 - (2/3) * EP * Delta / (Eg * (Eg + Delta)),
and the corruption of g by an error in the gap Eg.
Eg: gap between the s-like conduction edge and the p-like valence quartet.
Delta: valence spin-orbit splitting.  EP = 2*m0*P^2/hbar^2: Kane energy.
g0: free-electron g factor, taken positive.  Energies are in eV, fields in T.
Sign convention: E(spin up) - E(spin down) = g * muB * B.
Independent road: diagonalization of the coupled-band Hamiltonian in a
magnetic field, with ladder operators for the kinetic momentum.
"""
import numpy as np
from scipy import constants as const

G0 = abs(const.physical_constants["electron g factor"][0])
MUB = const.physical_constants["Bohr magneton in eV/T"][0]
FREE_CYCLOTRON = const.hbar / const.m_e      # hbar*e/m0 in eV per tesla
KB = const.k / const.e                       # eV per kelvin

SIGMA = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
                 dtype=complex)
ORBITAL_L = np.zeros((3, 3, 3), dtype=complex)   # L=1 in the basis X, Y, Z
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    ORBITAL_L[i, j, k] = -1j
    ORBITAL_L[i, k, j] = 1j


def landau_pair(field, triplets, levels=6):
    """Lowest conduction Landau level, spin up and down, from the band edge.

    triplets: list of (quartet energy from the conduction edge,
    quartet-minus-doublet splitting, Kane energy), one per p-like set.
    """
    n_orb = 1 + 3 * len(triplets)
    lower = np.diag(np.sqrt(np.arange(1, levels)), 1).astype(complex)
    upper = lower.conj().T
    quantum = FREE_CYCLOTRON * field
    one_n = np.eye(levels)
    ham = np.kron(np.eye(2 * n_orb),
                  np.diag(quantum * (np.arange(levels) + 0.5))).astype(complex)
    ham += np.kron(np.eye(n_orb),
                   np.kron(0.5 * G0 * MUB * field * SIGMA[2], one_n))
    for t, (quartet, splitting, kane) in enumerate(triplets):
        first = 1 + 3 * t
        l_dot_sigma = sum(np.kron(ORBITAL_L[i], SIGMA[i]) for i in range(3))
        block = quartet * np.eye(6) + splitting / 3 * (l_dot_sigma - np.eye(6))
        rows = slice(2 * first * levels, 2 * (first + 3) * levels)
        ham[rows, rows] += np.kron(block, one_n)
        scale = 0.5 * np.sqrt(kane * quantum)
        p_times_k = [scale * (lower + upper), scale * (upper - lower) / 1j]
        for axis in range(2):
            link = np.zeros((n_orb, n_orb), dtype=complex)
            link[0, first + axis] = 1j
            term = np.kron(link, np.kron(np.eye(2), p_times_k[axis]))
            ham += term + term.conj().T
    energies, states = np.linalg.eigh(ham)
    up = energies[np.argmax(abs(states[0]))]
    down = energies[np.argmax(abs(states[levels]))]
    return up, down


def field_g(field, triplets):
    up, down = landau_pair(field, triplets)
    return (up - down) / (MUB * field)


def numeric_g(triplets, field=0.02):
    """Zero-field g: linear field dependence removed by extrapolation."""
    return 2 * field_g(field, triplets) - field_g(2 * field, triplets)


def numeric_inverse_mass(triplets, field=0.02):
    def at(b):
        return sum(landau_pair(b, triplets)) / (FREE_CYCLOTRON * b)
    return 2 * at(field) - at(2 * field)


def valence(gap, delta, kane):
    return [(-gap, delta, kane)]


def roth_g(gap, delta, kane):
    return G0 - 2 / 3 * kane * delta / (gap * (gap + delta))


def inverse_mass(gap, delta, kane):
    return 1 + kane / 3 * (2 / gap + 1 / (gap + delta))


def roth_slope(gap, delta, kane):
    return (G0 - roth_g(gap, delta, kane)) * (1 / gap + 1 / (gap + delta))


# Rough typical GaAs parameters, in eV
DELTA, KANE = 0.34, 29.0
GAPS = {"QP": 1.52, "LDA": 0.30}
D7, D8, KANE_UPPER = 3.0, 3.2, 6.0
GAP_300K = 1.42

print(f"g0 = {G0:.5f}")
print(f"Bohr magneton = {MUB*1e3:.5f} meV/T")
print(f"Delta = {DELTA:.2f} eV, EP = {KANE:.1f} eV")

g, slope, field_shift, orbital_energy = {}, {}, {}, {}
for name, gap in GAPS.items():
    args = (gap, DELTA, KANE)
    bands = valence(*args)
    g[name], slope[name] = roth_g(*args), roth_slope(*args)
    g_num = numeric_g(bands)
    assert abs(g_num - g[name]) < 2e-3 * max(1.0, abs(g[name]))
    inv_m_num = numeric_inverse_mass(bands)
    assert abs(inv_m_num / inverse_mass(*args) - 1) < 1e-3

    step = 0.005 * gap
    slope_num = (numeric_g(valence(gap + step, DELTA, KANE))
                 - numeric_g(valence(gap - step, DELTA, KANE))) / (2 * step)
    assert abs(slope_num / slope[name] - 1) < 2e-3
    power = -(1 + gap / (gap + DELTA))
    power_num = -slope_num * gap / (G0 - g_num)
    assert abs(power_num - power) < 5e-3

    up10, down10 = landau_pair(10.0, bands)
    orbital_energy[name] = 0.5 * (up10 + down10)
    field_shift[name] = (up10 - down10) / (MUB * 10.0) - g[name]
    print(f"{name}: gap = {gap:.2f} eV")
    print(f"{name}: Eg*(Eg+Delta) = {gap*(gap+DELTA):.4f} eV^2")
    print(f"{name}: band correction g-g0 = {g[name]-G0:.4f}")
    print(f"{name}: g from Roth formula = {g[name]:.4f}")
    print(f"{name}: g from diagonalization = {g_num:.4f}")
    print(f"{name}: m*/m0 formula = {1/inverse_mass(*args):.5f}")
    print(f"{name}: m*/m0 diagonalization = {1/inv_m_num:.5f}")
    print(f"{name}: dg/dEg = {slope[name]:.3f} per eV")
    print(f"{name}: local power of correction = {power:.3f}")
    print(f"{name}: Zeeman g*muB*B at 1 T = {g[name]*MUB*1e3:.5f} meV")

# Without spin-orbit splitting the band correction must vanish.
for gap in GAPS.values():
    assert abs(numeric_g(valence(gap, 0.0, KANE)) - G0) < 1e-4

# Gap at which g changes sign, checked on both sides by diagonalization.
zero_gap = -DELTA / 2 + np.sqrt(DELTA**2 / 4 + 2 * KANE * DELTA / (3 * G0))
assert abs(numeric_g(valence(zero_gap, DELTA, KANE))) < 1e-3
assert numeric_g(valence(zero_gap - 0.02, DELTA, KANE)) < 0
assert numeric_g(valence(zero_gap + 0.02, DELTA, KANE)) > 0

gap_qp, gap_lda = GAPS["QP"], GAPS["LDA"]
linear_g = g["QP"] + slope["QP"] * (gap_lda - gap_qp)
print(f"2*EP*Delta/3 = {2*KANE*DELTA/3:.4f} eV^2")
print(f"gap ratio QP/LDA = {gap_qp/gap_lda:.3f}")
print(f"correction ratio LDA/QP = {(g['LDA']-G0)/(g['QP']-G0):.3f}")
print(f"g ratio LDA/QP = {g['LDA']/g['QP']:.1f}")
print(f"g(LDA)-g(QP) = {g['LDA']-g['QP']:.3f}")
print(f"g at LDA gap, linear from QP = {linear_g:.3f}")
print(f"gap where g = 0: {zero_gap:.4f} eV")
print(f"zero gap minus QP gap = {(zero_gap-gap_qp)*1e3:.0f} meV")
for change in (-0.1, 0.1):
    value = roth_g(gap_qp + change, DELTA, KANE)
    print(f"g at QP gap {change:+.1f} eV = {value:.4f}")
print(f"gap accuracy for 0.05 in g = {0.05/slope['QP']*1e3:.1f} meV")

# Higher p-like conduction set, tested with fourteen bands in the field.
upper_shift = -2 / 3 * KANE_UPPER * (1 / D7 - 1 / D8)
fourteen = valence(gap_qp, DELTA, KANE) + [(D8, D8 - D7, KANE_UPPER)]
g_fourteen = numeric_g(fourteen)
assert abs(g_fourteen - (g["QP"] + upper_shift)) < 1e-3
print(f"upper set: D7 = {D7:.1f} eV, D8 = {D8:.1f} eV")
print(f"upper set: EP' = {KANE_UPPER:.1f} eV")
print(f"upper set: shift of g = {upper_shift:.4f}")
print(f"g with upper set, diagonalized = {g_fourteen:.4f}")

kane_shift = roth_g(gap_qp, DELTA, 1.1 * KANE) - g["QP"]
delta_shift = roth_g(gap_qp, 1.1 * DELTA, KANE) - g["QP"]
print(f"QP: shift of g for EP +10% = {kane_shift:.4f}")
print(f"QP: shift of g for Delta +10% = {delta_shift:.4f}")
for name in GAPS:
    print(f"{name}: orbital energy at 10 T = {orbital_energy[name]*1e3:.2f} meV")
    print(f"{name}: shift of g at 10 T = {field_shift[name]:.4f}")
thermal = 1.5 * KB * 300
thermal_shift = field_shift["QP"] / orbital_energy["QP"] * thermal
print(f"mean thermal energy at 300 K = {thermal*1e3:.1f} meV")
print(f"QP: thermal-motion shift, estimate = {thermal_shift:.3f}")
print(f"g with gap {GAP_300K:.2f} eV (300 K) = "
      f"{roth_g(GAP_300K, DELTA, KANE):.4f}")

print("all tests passed")
```

Running it gives:

```
g0 = 2.00232
Bohr magneton = 0.05788 meV/T
Delta = 0.34 eV, EP = 29.0 eV
QP: gap = 1.52 eV
QP: Eg*(Eg+Delta) = 2.8272 eV^2
QP: band correction g-g0 = -2.3250
QP: g from Roth formula = -0.3227
QP: g from diagonalization = -0.3227
QP: m*/m0 formula = 0.05286
QP: m*/m0 diagonalization = 0.05286
QP: dg/dEg = 2.780 per eV
QP: local power of correction = -1.817
QP: Zeeman g*muB*B at 1 T = -0.01868 meV
LDA: gap = 0.30 eV
LDA: Eg*(Eg+Delta) = 0.1920 eV^2
LDA: band correction g-g0 = -34.2361
LDA: g from Roth formula = -32.2338
LDA: g from diagonalization = -32.2337
LDA: m*/m0 formula = 0.01241
LDA: m*/m0 diagonalization = 0.01241
LDA: dg/dEg = 167.614 per eV
LDA: local power of correction = -1.469
LDA: Zeeman g*muB*B at 1 T = -1.86581 meV
2*EP*Delta/3 = 6.5733 eV^2
gap ratio QP/LDA = 5.067
correction ratio LDA/QP = 14.725
g ratio LDA/QP = 99.9
g(LDA)-g(QP) = -31.911
g at LDA gap, linear from QP = -3.714
gap where g = 0: 1.6498 eV
zero gap minus QP gap = 130 meV
g at QP gap -0.1 eV = -0.6279
g at QP gap +0.1 eV = -0.0679
gap accuracy for 0.05 in g = 18.0 meV
upper set: D7 = 3.0 eV, D8 = 3.2 eV
upper set: EP' = 6.0 eV
upper set: shift of g = -0.0833
g with upper set, diagonalized = -0.4060
QP: shift of g for EP +10% = -0.2325
QP: shift of g for Delta +10% = -0.1866
QP: orbital energy at 10 T = 10.89 meV
QP: shift of g at 10 T = 0.0397
LDA: orbital energy at 10 T = 41.49 meV
LDA: shift of g at 10 T = 8.5366
mean thermal energy at 300 K = 38.8 meV
QP: thermal-motion shift, estimate = 0.141
g with gap 1.42 eV (300 K) = -0.6279
all tests passed
```
